# Temperature-dependent conductance of a spinless Luttinger liquid with one impurity, part 3

We study the linear conductance \(G\) of a spinless Luttinger liquid with one impurity at temperature \(T\). Units are \(\hbar=k_B=1\) unless restored, and \(G\) is in units of \(e^2/h\). Below the cutoff \(\omega_c\) the clean wire, with sound velocity \(v\) and \(K<1\) for repulsion, is

\[ H_0=\frac{v}{2\pi}\int dx\,\Big[K(\partial_x\theta)^2+\frac1K(\partial_x\phi)^2\Big],\qquad [\phi(x),\partial_{x'}\theta(x')]=i\pi\delta(x-x'). \tag{1}\]

A weak backscatterer is \(\lambda(e^{2i\phi(0)}+\text{h.c.})\), of scaling dimension \(\Delta=K\). A weak link between two half wires is \(-t'(e^{i(\theta_1-\theta_2)}+\text{h.c.})\), with \(\Delta=1/K\). For an infinite wire, to second order,

\[ G=K-K^2\Big(\frac{2\pi\lambda}{\omega_c}\Big)^2F_K(T),\qquad G=\Big(\frac{2\pi t'}{\omega_c}\Big)^2F_{1/K}(T) \tag{4}\]

\[ F_\Delta(T)=\Big(\frac{2\pi T}{\omega_c}\Big)^{2\Delta-2}\frac{\Gamma(\Delta)^2}{\Gamma(2\Delta)}, \tag{3}\]

The backscattering correction is \(\delta G\), and \(\delta G(T^*)=K\) defines the crossover scale \(T^*=T\,[\delta G(T)/K]^{1/(2-2K)}\). A force \(F\) on \(\phi(0)\), a voltage \(V\), and a net backscattering rate \(R\) give

\[ \eta\,\dot\phi(0)=F,\qquad \eta=\frac{2}{\pi K}. \tag{6}\]

\[ 2\dot\phi=KeV,\qquad I_0=\frac{e\dot\phi}{\pi}=K\frac{e^2}{2\pi}V. \tag{7}\]

\[ I=K\frac{e^2}{2\pi}V-KeR, \tag{17}\]

The factor \(K^2\) in (4) comes from the charge \(Ke\) per event and the drive \(KeV\). The correlator of \(e^{i\chi}\), with \(\chi=2\phi\) or \(\theta_1-\theta_2\), is \(C(t)=e^{-W(t)}\), where

\[ W(t)=2\Delta\int_0^\infty\frac{d\Omega}{\Omega}e^{-\Omega/\omega_c}\Big[\coth\frac{\Omega}{2T}(1-\cos\Omega t)+i\sin\Omega t\Big]. \tag{9}\]

With \(P(E)=(2\pi)^{-1}\int dt\,e^{iEt}C(t)\),

\[ 2P'(0)=\frac1\pi\int_0^\infty it\,[C(t)-C(t)^*]\,dt=-\frac2\pi\int_0^\infty t\,\operatorname{Im}C(t)\,dt. \tag{15}\]

For \(\kappa=T/\omega_c\ll1\) this equals \(F_\Delta/\omega_c^2\), with corrections linear in \(\kappa\). For \(K<1\) backscattering grows on cooling and the link shrinks; at \(K=1/2\) the two ends were shown to join without an intermediate fixed point.

## A.8 Finite wire between Fermi-liquid leads

Let \(K(x)=K\) for \(|x|<L/2\) and 1 outside, with the same \(v\) everywhere and the impurity at the centre. The propagator obeys \(-\partial_x[(v/K(x))\partial_x\mathcal G]+\omega^2\mathcal G/(vK(x))=\pi\delta(x)\). With \(k=|\omega|/v\), take \(\mathcal G=\alpha(e^{-kx}+\beta e^{kx})\) for \(0<x<L/2\) and a decaying exponential beyond. Continuity of \(\mathcal G\) and \(\mathcal G'/K(x)\) at \(L/2\) gives, for \(\varrho=\beta e^{kL}\), the condition \(\varrho-1=-K(1+\varrho)\). The jump at the origin gives \(2(v/K)k\alpha(1-\beta)=\pi\). Hence

\[ \mathcal G(0)=\frac{\pi K_{\rm eff}}{2|\omega|},\qquad K_{\rm eff}=K\,\frac{1+\varrho e^{-|\omega|L/v}}{1-\varrho e^{-|\omega|L/v}},\qquad\varrho=\frac{1-K}{1+K}. \tag{23}\]

For \(|\omega|\gg v/L\), \(K_{\rm eff}\to K\); for \(|\omega|\ll v/L\), \((1+\varrho)/(1-\varrho)=1/K\) and \(K_{\rm eff}\to1\). The finite-difference test at \(K=0.75\) gives 0.7512 at \(\omega L/v=5\) and 0.9942 at \(\omega L/v=0.02\), where (23) gives 0.7514 and 0.9942. The first difference comes from the grid. With spacing \(h\) the discrete decay constant \(q\) obeys \(\cosh qh=1+(\omega h/v)^2/2\), which multiplies the local propagator by \([1+(\omega h/2v)^2]^{-1/2}\), about \(1-3\times10^{-4}\) for \(h=L/100\).

The friction in (6), (7) and (17) is a zero-frequency quantity, so there \(K\to1\): the clean conductance is 1, the drive is \(eV\), and the charge per event is \(e\). The correlator is probed at frequencies of order \(T\). For \(T\gg v/L\) these see \(K\), so \(\delta G=(2\pi\lambda/\omega_c)^2F_K\), without the factor \(K^2\), up to corrections that vanish with \(v/LT\). For \(T\ll v/L\) the long-time decay of \(C\) has \(\Delta=1\), and \(\delta G\) saturates. Expanding (23) in \(\varrho\) and continuing to real frequency turns the weight \(2K/\Omega\) in (9) into \((2K/\Omega)[1+2\sum_{n\ge1}\varrho^n\cos(n\Omega L/v)]\). For \(t\gg L/v\) the \(n\)-th term adds \(4K\varrho^n\ln(vt/nL)\) to \(W\), and \(2K\sum_n\varrho^n=1-K\), so \(\delta G\to(2\pi\lambda/\omega_c)^2(\omega_cL/v)^{2-2K}\exp[4K\sum_n\varrho^n\ln n]\). The link saturates in the same way, with \(K\to1/K\) and \(\varrho\to-\varrho\). Relative to the power law evaluated at \(T=v/L\), the saturated value is about 1.6 for the backscatterer and 0.6 for the link at \(K=3/4\), but only about 0.06 for the link at \(K=1/3\), so the two are of the same order only for moderate interaction. These consequences follow from (23) at second order in the amplitude, and the program tests only (23). An initially weak backscatterer cuts a finite wire strongly only if \(T^*\gg v/L\).

## A.9 Comparison with an interacting lattice model

The half-filled chain \(H=-\sum_j(c_j^\dagger c_{j+1}+\text{h.c.})+V\sum_j(n_j-\tfrac12)(n_{j+1}-\tfrac12)\) is diagonalized in the hard-core boson basis, where the closing bond of a ring carries a sign \(\pm1\). The Bethe-ansatz value \(K=\pi/[2\arccos(-V/2)]\) is \(3/4\) at \(V=1\) and \(3/2\) at \(V=-1\). It is verified independently. On a ring of \(L\) sites, \(\phi=-\pi\,\delta N\,x/L\) and \(\theta=\pi Jx/L\) in (1) cost \((\pi v/2L)(\delta N^2/K+KJ^2)\). The boson operator carries \(e^{i\theta}\), so the sign \(-1\) forces \(J=\pm1\). The ratio of the twist energy to the energy of adding one particle is \(K^2\), with no need for \(v\); particle–hole symmetry sets the chemical potential to zero. At \(L=18\) this gives 0.7512 and 1.4987.

The twisted ring has two degenerate ground states \(J=\pm1\). Since \(J=\int\partial_x\theta/\pi\) obeys \([J,e^{2i\phi}]=2e^{2i\phi}\), a site impurity couples them. The matrix element is \(\exp(-2\langle\phi^2\rangle)\) over the oscillator modes. Integrating the propagator over frequency gives \(\pi K/2|q|\) per mode, so \(\langle\phi^2\rangle=L^{-1}\sum_{q\ne0}\pi K/2|q|=(K/2)\sum_{n\ge1}1/n\simeq(K/2)\ln L\), the sum being cut at \(n\sim L\). The splitting per unit impurity strength scales as \(L^{-K}\), and relative to the level spacing as \(L^{1-K}\). For an open chain of length \(\ell=L+1\) the modes of \(\theta\) are \(\sqrt{2/\ell}\cos(n\pi x/\ell)\), and only odd \(n\) contribute to the difference between the ends: \(\langle(\theta_0-\theta_\ell)^2\rangle=(2/\ell)\sum_{n\,\rm odd}4\cdot\pi\ell/(2Kn\pi)\simeq(2/K)\ln\ell\). So \(|\langle c_1^\dagger c_L\rangle|\propto\ell^{-1/K}\), which is the first-order energy of a link that closes the chain. In the implementation the second degenerate state is found by adding a large projector on the first and starting from a new random vector, because in exact arithmetic the Krylov space of one starting vector contains only one state of a degenerate pair. Rounding errors can supply the other, but the projector does not rely on them.

From \(L=14,16,18\) the program forms two local exponents and extrapolates them linearly in inverse size. The column "local" lists the exponent from the two larger sizes.

| quantity | \(V\) | local | extrapolated | expected |
|---|---|---|---|---|
| splitting | +1 | 0.7398 | 0.7507 | 0.7500 |
| splitting | −1 | 1.5023 | 1.4975 | 1.5000 |
| end to end | +1 | 1.3105 | 1.2931 | 1.3333 |
| end to end | −1 | 0.6897 | 0.6534 | 0.6667 |

The asserted tolerance is 0.05 on the extrapolated exponent, and the free value is 1. The ring exponents agree to a few parts in a thousand. The end-to-end exponents are less clean. At \(V=1\) the local exponent falls with size and the extrapolation moves away from \(4/3\), ending 0.04 below it; at \(V=-1\) it overshoots \(2/3\). These sizes therefore separate \(1/K\) from 1 and from \(K\) but fix it only to about 0.04. Part of the downward shift comes from the extrapolation itself. For the free chain \(|\langle c_1^\dagger c_L\rangle|=[1+1/\cos(\pi/\ell)]/2\ell\), whose correction is of order \(1/\ell^2\), and the same procedure gives a local exponent 1.016 and an extrapolated one 0.982. The corrections at \(V\ne0\) are not analysed here.

Intermediate couplings are probed by scaling one whole bond, hopping and interaction, by a factor \(b\), and computing the energy difference between the two signs relative to the clean ring.

| \(b\) | \(V=+1\): \(L=8,12,16\) | \(V=-1\): \(L=8,12,16\) |
|---|---|---|
| 0.2 | 0.1792, 0.1681, 0.1593 | 0.3233, 0.3667, 0.3994 |
| 0.5 | 0.4779, 0.4599, 0.4443 | 0.6801, 0.7288, 0.7608 |
| 0.8 | 0.7941, 0.7838, 0.7744 | 0.9017, 0.9218, 0.9337 |

The ratio falls with \(L\) for repulsion and rises for attraction at all three strengths, as asserted in the program. The free chain, where the bond is marginal, also drifts at these sizes. Filling its single-particle levels gives 0.229, 0.235, 0.239 at \(b=0.2\) and 0.838, 0.845, 0.848 at \(b=0.8\). The fall at \(V=+1\) runs against this finite-size drift, while the rise at \(V=-1\) includes it and is several times larger. A stable intermediate fixed point would reverse the direction of the drift on one side of it. Three strengths and sizes up to 16 show no reversal, which supports the single crossover at \(K=3/4\) without proving it.

## A.10 Worked example

Take round model parameters \(K=0.75\), \(\omega_c=50\) meV, \(2\pi\lambda/\omega_c=0.05\), \(2\pi t'/\omega_c=0.3\) and \(v=10^5\) m/s, so \(\lambda=0.3979\) meV and \(t'=2.3873\) meV. The backscatterer and the link are two separate devices. The numbers illustrate the model and do not describe a particular material. In a parabolic band with the GaAs mass \(0.067\,m_e\), for example, this velocity corresponds to a Fermi energy of only 1–2 meV. The cutoff could then be no larger than about that, and 4 K would lie outside the scaling regime. The spinless model also requires the electrons to be spin-polarized. The exponents are \(2K-2=-1/2\) and \(2/K-2=2/3\), and \(\Gamma(\Delta)^2/\Gamma(2\Delta)\) is 1.6944 at \(\Delta=K\) and 0.5300 at \(\Delta=1/K\). At 1 K, \(2\pi k_BT/\omega_c=0.01083\), and (4) gives

\[ \delta G=0.75^2\times0.05^2\times1.6944\times0.01083^{-1/2}=0.0229,\qquad G_{\rm link}=0.3^2\times0.5300\times0.01083^{2/3}=0.00233. \]

With \(e^2/h=38.74\ \mu\)S these are 0.887 μS and 0.090 μS. The table compares (4) with the finite-cutoff integral (15), in units of \(e^2/h\).

| \(T\) (K) | \(\delta G\), (4) | \(\delta G\), (15) | link, (4) | link, (15) |
|---|---|---|---|---|
| 4 | 0.01145 | 0.01124 | 0.00588 | 0.00565 |
| 1 | 0.02290 | 0.02279 | 0.00233 | 0.00231 |
| 0.25 | 0.04580 | 0.04574 | 0.00093 | 0.00092 |

Each factor 4 of cooling doubles \(\delta G\), since \(4^{1/2}=2\), and divides the link conductance by \(4^{2/3}\). At 4 K, where \(2\pi\kappa=0.04332\), the integral lies below the scaling form by about 2% of it for \(\delta G\) and 4% for the link; this is the correction linear in \(\kappa\) found in A.4, and it belongs to the exponential cutoff. At 0.25 K, \(\delta G/K=0.0458/0.75\approx0.06\), and terms of fourth order in \(\lambda\), not computed here, are expected at about that relative size.

The crossover scale is \(T^*=1\ \text{K}\times(0.02290/0.75)^2\approx0.9\) mK, which marks only the order of magnitude at which second order fails. The thermal length \(\hbar v/k_BT\) is 0.191, 0.764 and 3.055 μm at the three temperatures. A wire attached to Fermi-liquid leads follows the power law down to 0.25 K only if it is not shorter than about 3 μm. In that regime the correction at 1 K is \(0.02290/0.75^2=0.0407\), subtracted from a clean value of 1. The saturated correction of A.8 is \(0.05^2\times1.056\times(\omega_cL/\hbar v)^{1/2}\), and \(\omega_cL/\hbar v\approx760\) at \(L=1\ \mu\)m gives 0.073. It grows as \(L^{1/2}\) and would reach 1 only near 0.2 mm, so in a wire of micrometre length this impurity shows a growing and then saturating correction and never cuts the wire. The numerical check contains the tests and prints the tabulated numbers; the free-chain and saturation values follow from the formulas given in the text.

## Values computed for the example and the checks

```
K = 0.75: lattice-field dimension of backscattering 0.75000, of link 1.33333
wire with leads, wL/v = 0.02: effective K = 0.9942
wire with leads, wL/v = 5.0: effective K = 0.7512
D = 0.5000: Kubo slope -1.0002, 2D-2 = -1.0000, error at kappa=1e-3 -1.38e-03
D = 0.7500: Kubo slope -0.5004, 2D-2 = -0.5000, error at kappa=1e-3 -2.66e-03
D = 1.0000: Kubo slope -0.0006, 2D-2 = +0.0000, error at kappa=1e-3 -3.99e-03
D = 1.3333: Kubo slope +0.6658, 2D-2 = +0.6667, error at kappa=1e-3 -5.78e-03
D = 2.0000: Kubo slope +1.9986, 2D-2 = +2.0000, error at kappa=1e-3 -9.41e-03
K->0, lam/T = 0.01: Fokker-Planck loss 1.9998e-04, formula dG/K 2.0000e-04
K=1/2, T/eB = 0.01: G lattice 1.6420e-04, trigamma 1.6427e-04 e^2/h
K=1/2, T/eB = 0.02: G lattice 6.5412e-04, trigamma 6.5438e-04 e^2/h
K=1/2, T/eB = 0.1: G lattice 1.4652e-02, trigamma 1.4657e-02 e^2/h
K=1/2, T/eB = 0.5: G lattice 1.4651e-01, trigamma 1.4654e-01 e^2/h
K=1/2, T/eB = 2.0: G lattice 3.4679e-01, trigamma 3.4681e-01 e^2/h
K=1/2, T/eB = 10.0: G lattice 4.6276e-01, trigamma 4.6277e-01 e^2/h
K=1/2, T/eB = 50.0: G lattice 4.9223e-01, trigamma 4.9223e-01 e^2/h
K=1/2: low-T slope 1.9941; T/eB=50 deficit 7.7710e-03, second order 7.8540e-03
V = +1: Bethe K 0.7500, 1/K 1.3333, K from L=18 energies 0.7512
  L=14,16,18 splitting [0.25081 0.22726 0.2083 ] end-to-end [0.04186 0.03551 0.0307 ]
  splitting exponent: local 0.7398, extrapolated 0.7507
  end-to-end exponent: local 1.3105, extrapolated 1.2931
  bond 0.2: flux sensitivity/clean at L=8,12,16 [0.1792 0.1681 0.1593]
  bond 0.5: flux sensitivity/clean at L=8,12,16 [0.4779 0.4599 0.4443]
  bond 0.8: flux sensitivity/clean at L=8,12,16 [0.7941 0.7838 0.7744]
V = -1: Bethe K 1.5000, 1/K 0.6667, K from L=18 energies 1.4987
  L=14,16,18 splitting [0.05706 0.04668 0.03911] end-to-end [0.11821 0.10837 0.10037]
  splitting exponent: local 1.5023, extrapolated 1.4975
  end-to-end exponent: local 0.6897, extrapolated 0.6534
  bond 0.2: flux sensitivity/clean at L=8,12,16 [0.3233 0.3667 0.3994]
  bond 0.5: flux sensitivity/clean at L=8,12,16 [0.6801 0.7288 0.7608]
  bond 0.8: flux sensitivity/clean at L=8,12,16 [0.9017 0.9218 0.9337]
example: K = 0.75, wc = 50.0 meV, 2pi lam/wc = 0.05, 2pi t'/wc = 0.3, v = 1e+05 m/s
lam = 0.3979 meV, t' = 2.3873 meV, e^2/h = 38.7405 uS
exponents 2K-2 = -0.5000, 2/K-2 = 0.6667
Gamma(D)^2/Gamma(2D): D=K 1.6944, D=1/K 0.5300
T = 4.0 K: 2 pi kappa = 0.04332, thermal length 0.191 um
  dG scaling 0.01145, integral 0.01124; link G scaling 0.00588, integral 0.00565 e^2/h
T = 1.0 K: 2 pi kappa = 0.01083, thermal length 0.764 um
  dG scaling 0.02290, integral 0.02279; link G scaling 0.00233, integral 0.00231 e^2/h
T = 0.25 K: 2 pi kappa = 0.00271, thermal length 3.055 um
  dG scaling 0.04580, integral 0.04574; link G scaling 0.00093, integral 0.00092 e^2/h
T = 1 K: dG = 0.8871 uS, link G = 0.0904 uS
T = 1 K with Fermi-liquid leads, L >> thermal length: dG = 0.04071 e^2/h
crossover T* where dG = K: 0.932 mK
```
